# Wafer thickness profile from wheel tilt

**Student:** A flat wheel on a flat chuck should give a flat wafer. If I tilt the wheel, I expect a tilted wafer face, and that is a wedge. Why would the thickness depend on the radius?

**Lecturer:** Because the wafer turns under the wheel. Each cutting point at a fixed distance from the wafer axis marks a full circle on the wafer at one height. The finished face is therefore a surface of revolution, which a wedge is not. We want its height as a function of the distance $r$ from the axis.

**Student:** Then state what you assume, so I can object to it.

**Lecturer:** Five premises.

1. The chuck face is flat and perpendicular to the wafer's axis of rotation. The wafer lies on it without a gap, so thickness equals height above the chuck.
2. The cutting edge is a full circle of radius $R$ and zero width. It lies in a plane perpendicular to the wheel's own axis, so the wheel's spin carries the edge into itself.
3. The edge crosses the wafer axis, at height $t_0$ above the chuck.
4. The wheel comes down parallel to the wafer axis with fixed orientation, stops, stays for at least one full turn of the wafer, and is lifted the same way. Wheel, wafer and chuck are rigid, the edge does not wear, and the wafer initially reaches above the final surface everywhere.
5. The slopes of the wheel plane are small, and heights are kept to first order in them.

The wafer radius is $r_w$, and I take $r_w<\sqrt2\,R$.

**Student:** And the coordinates?

**Lecturer:** The origin is on the wafer axis at height $t_0$. The $x$ axis runs parallel to the chuck towards the wheel centre, along the line of centres. The $y$ axis is across it, and $z$ points away from the chuck. The wheel plane is

$$z = a x + b y .$$

So $a>0$ means that the wheel plane rises towards the wheel centre. The thickness is $t(r)=t_0+z(r)$, where $z(r)$ is the height of the finished face.

## Where the edge crosses a given radius

**Student:** Seen from above, the edge is a circle of radius $R$ centred at $(R,0)$. May I write that down?

**Lecturer:** For a level wheel, yes. For a tilted one it needs an argument.

**Student:** A tilted circle looks like an ellipse from above. You can't just call it a circle.

**Lecturer:** Let the wheel centre be above $(X,0)$. An edge point above $(x,y)$ is at the distance $R$ from the centre, measured in space:

$$(x-X)^2+y^2+\left[a(x-X)+by\right]^2=R^2 .$$

The edge passes through the origin, so $X^2(1+a^2)=R^2$. Put this in for $R^2$, and write $r^2=x^2+y^2$:

$$r^2-2xX+(ax+by)(ax+by-2aX)=0 .$$

The last product came from a difference of squares, $(ax+by-aX)^2-(aX)^2$. Each of its two factors is of first order in the slopes, so the product is of second order. Also $X=R/\sqrt{1+a^2}$ differs from $R$ in second order. Hence

$$x=\frac{r^2}{2R}+\text{terms of second order in } a,b .$$

**Student:** And $y$?

**Lecturer:** From $y^2=r^2-x^2$,

$$y=\pm\sqrt{r^2-\frac{r^4}{4R^2}}=\pm\, r\sqrt{1-\frac{r^2}{4R^2}} ,$$

again up to second order. The root is smooth there, because $0<r<2R$ keeps its argument positive. In the height $ax+by$ these corrections are multiplied by one more slope. They enter in third order, so the ellipse does not change the first-order result.

**Student:** So your positions are those of the level circle after all.

**Lecturer:** Yes. You can check them directly: $(x-R)^2+y^2=R^2$ gives $x^2+y^2=2Rx$, which is $x=r^2/(2R)$.

## Two crossings, one surface

**Student:** I have two values of $y$. Which one do I keep?

**Lecturer:** Neither may be dropped in advance. The edge is a full circle, and it passes over the wafer on both sides of the line of centres. At each radius there are two cutting points, with heights

$$z_\pm(r)=\frac{a r^2}{2R}\pm b\,r\sqrt{1-\frac{r^2}{4R^2}} .$$

**Student:** Then one cuts high and the other cuts low. Wouldn't the surface settle at their mean, so that $b$ drops out?

**Lecturer:** No. Follow a spot of the wafer at radius $r$. In one turn it passes below both cutting points. The higher point removes what stands above $z_{\text{high}}$. The lower point removes what stands above $z_{\text{low}}$. Grinding puts no material back, so after one turn the spot stands at the lower height.

**Student:** Could it have been cut deeper earlier, while the wheel was coming down?

**Lecturer:** By premise 4 the wheel descended without changing its orientation. Every edge point was then higher than in its final position, and the same holds during the lift. The finished face is therefore

$$z(r)=\min\left(z_+,z_-\right).$$

The two heights share the $a$ term, and their $b$ terms differ in sign. The smaller of $+B$ and $-B$ is $-|B|$, so

$$\boxed{\,z(r)=\frac{a\,r^2}{2R}-|b|\,r\sqrt{1-\frac{r^2}{4R^2}}\,,\qquad 0\le r\le r_w\,}$$

**Student:** I'm not comfortable with that. You treat two slopes of the same plane differently. One keeps its sign and the other loses it.

**Lecturer:** The geometry treats them differently. The two crossings at radius $r$ are mirror images in the line of centres. They have the same $x$, so a slope along $x$ raises or lowers both together. They have opposite $y$, so a slope along $y$ raises one and lowers the other. Reversing $b$ exchanges the roles of the two sides and leaves the lower height as it was.

**Student:** So from the thickness profile alone I can't tell which way the wheel leans across the line of centres.

**Lecturer:** Correct, because the profile depends on $b$ through $|b|$. The sign of $a$ can be read from it: with $b=0$ the wafer is thinnest at its centre for $a>0$ and thickest there for $a<0$.

## The two shapes

**Student:** With $b=0$ I see a parabola. With $a=0$ I'd call it a cone, but there's that square root.

**Lecturer:** Expand it for small $r/R$:

$$-|b|\,r\sqrt{1-\frac{r^2}{4R^2}}=-|b|\,r+\frac{|b|\,r^3}{8R^2}+\dots$$

The first term is a cone with its tip up, at the wafer centre, and with flank slope $|b|$. The next term lifts the flank above that cone. The drop from the centre is smaller than the cone's by the fraction $1-\sqrt{1-r^2/(4R^2)}$, which grows with $r$ and is largest at the wafer edge.

**Student:** Then a cross slope can't make a dimple at the centre?

**Lecturer:** Not with these premises. For either sign of $b$, its contribution is negative away from the centre.

## Both slopes together

**Student:** Suppose $a$ is positive. The parabola goes up and the cone goes down. Where is the wafer thinnest?

**Lecturer:** Use the angle $\theta$ at the wheel centre between the edge point on the wafer axis and the crossing at $r$. The chord between them is $r=2R\sin(\theta/2)$. Then

$$\frac{r^2}{2R}=2R\sin^2\frac\theta2=R(1-\cos\theta),\qquad r\sqrt{1-\frac{r^2}{4R^2}}=2R\sin\frac\theta2\cos\frac\theta2=R\sin\theta ,$$

and the profile becomes

$$z=R\left[a(1-\cos\theta)-|b|\sin\theta\right].$$

The wafer edge is at $\theta_w=2\arcsin\left(r_w/2R\right)$. The condition $r_w<\sqrt2\,R$ means $\theta_w<\pi/2$.

**Student:** Now differentiate?

**Lecturer:** We can avoid that. For $b\neq0$ put $S=\sqrt{a^2+b^2}$, $a=S\cos\delta$ and $|b|=S\sin\delta$, with $0<\delta<\pi$. The addition theorem gives

$$z=R\left[a-S\cos(\theta-\delta)\right].$$

On the wafer, $\theta-\delta$ lies between $-\pi$ and $\pi/2$. There the cosine rises until $\theta=\delta$ and then falls. So $z$ falls until $\theta=\delta$ and then rises. If $\delta<\theta_w$, the wafer has a ring-shaped trough at

$$r_m=2R\sin\frac\delta2,\qquad z_m=-R\left(\sqrt{a^2+b^2}-a\right).$$

If $\delta\ge\theta_w$, the thickness falls all the way to the edge.

**Student:** And the thickest place?

**Lecturer:** The height falls first and then rises, or falls throughout. The largest value is therefore at the centre or at the edge.

## Using one slope against the other

**Student:** If one term goes up and the other down, I'll cancel $b$ by choosing $a$.

**Lecturer:** You cannot cancel it completely. Let $V$ be the largest thickness minus the smallest. I claim that for a given $b$ no choice of $a$ gets below

$$V_{\min}=R|b|\tan\frac{\theta_w}{4}.$$

**Student:** You'd have to check every $a$.

**Lecturer:** One weighted mean covers them all. Let $\eta=\theta_w/2$, and let $z_0=0$, $z_\eta$ and $z_w$ be the heights at $\theta=0$, $\eta$ and $2\eta$. Both $z_0-z_\eta$ and $z_w-z_\eta$ are at most $V$, and so is any mean of them with positive weights. Choose the weight

$$w=\frac{1}{2(1+\cos\eta)},\qquad 0<w<1 ,$$

for the second difference and $1-w$ for the first. Then

$$V\ \ge\ (1-w)(z_0-z_\eta)+w(z_w-z_\eta)=w z_w-z_\eta .$$

With $1-\cos2\eta=2\sin^2\eta$, the $a$ part of $w z_w$ is

$$Ra\,\frac{\sin^2\eta}{1+\cos\eta}=Ra(1-\cos\eta),$$

which is the $a$ part of $z_\eta$. It drops out. What remains is

$$V\ \ge\ R|b|\left[\sin\eta-\frac{\sin\eta\cos\eta}{1+\cos\eta}\right]=R|b|\,\frac{\sin\eta}{1+\cos\eta}=R|b|\tan\frac\eta2 .$$

**Student:** That's a lower bound. It doesn't show that any setting reaches it.

**Lecturer:** Make the edge as thick as the centre. Setting $z_w=0$ gives $2a\sin^2\eta=2|b|\sin\eta\cos\eta$, so

$$a^*=|b|\cot\frac{\theta_w}{2}=|b|\,\frac{\sqrt{4R^2-r_w^2}}{r_w}.$$

Then $\tan\delta=|b|/a^*=\tan\eta$, so the trough is at $\theta=\eta$. Its depth is

$$R\left(\sqrt{a^{*2}+b^2}-a^*\right)=R|b|\,\frac{1-\cos\eta}{\sin\eta}=R|b|\tan\frac\eta2 .$$

Centre and edge are the highest places, both at $z=0$, so this depth is $V$. The bound is reached.

**Student:** And if I leave $a$ at zero?

**Lecturer:** Then $z=-R|b|\sin\theta$ falls up to the edge, since $\theta_w<\pi/2$, and $V=R|b|\sin\theta_w$.

## Silicon wafer under a larger wheel

**Student:** Let me see it with numbers.

**Lecturer:** Take a silicon wafer of 200 mm diameter and a wheel whose cutting edge has a diameter of 300 mm. So $r_w$ = 100 mm and $R$ = 150 mm. Let the slopes be $a$ = 20 nm/mm and $b$ = 10 nm/mm. The condition $r_w<\sqrt2\,R$ is met.

The angles are $\theta_w$ = 38.9° and $\delta$ = 26.6°. Since $\delta<\theta_w$, there is a trough inside the wafer. The boxed formula gives

| Place | $r$ (mm) | $a$ term (nm) | $b$ term (nm) | $z$ (nm) |
|---|---|---|---|---|
| half the wafer radius | 50 | 167 | −493 | −326 |
| trough | 68.9 | 317 | −671 | −354 |
| wafer edge | 100 | 667 | −943 | −276 |

**Student:** The edge is still below the centre, so the centre is the thickest place.

**Lecturer:** Yes, and the thickness variation is the trough depth, 354 nm. With the same $b$ and $a=0$ it would be 943 nm, and the drop at the edge would be 5.7 percent smaller than that of the cone with flank slope $|b|$.

**Student:** And the best I can do without touching $b$?

**Lecturer:** Raise $a$ to $a^*$ = 28.3 nm/mm. Centre and edge then have equal thickness, and the variation falls to its minimum for this $b$, 257 nm.